\section*{Exponential well: the s-wave solution does not carry over to $l>0$}

For $l=0$ a change of variable turns the radial equation of an attractive exponential well into Bessel's equation, and the S-matrix element $S_0$ follows in closed form. The attempt below reuses that solution for $l>0$ and is \textbf{wrong}: its result, Eq.~\eqref{eq:wrong}, fails for every $l\ge1$.

\subsection*{Conventions}

A particle of mass $m$ and energy $E=\tfrac{1}{2}\hbar^2k^2/m>0$ obeys the nonrelativistic Schr\"odinger equation with the potential $V(r)=-V_0e^{-r/a}$, where $V_0>0$ and $a>0$. We write $U=(2/\hbar^2)\,mV=-U_0e^{-r/a}$ and use the dimensionless quantities
\begin{equation}
\rho=\frac{r}{a},\qquad \kappa=ka,\qquad g=a^2U_0,\qquad x_0=2a\sqrt{U_0}=2\sqrt{g}.
\end{equation}
A partial wave of angular momentum $l$ is $u_l/r$ times a spherical harmonic. With primes for $d/d\rho$,
\begin{equation}\label{eq:radial}
u_l''+\left[\kappa^2+g e^{-\rho}-\frac{l(l+1)}{\rho^2}\right]u_l=0 .
\end{equation}
The regular solution behaves as $\rho^{l+1}$ at the origin. Its form at large $\rho$ defines $S_l=e^{2i\delta_l}$:
\begin{equation}\label{eq:asym}
u_l\;\propto\; e^{-i(\kappa\rho-l\pi/2)}-S_l\,e^{i(\kappa\rho-l\pi/2)}
= i^{\,l}\left[e^{-i\kappa\rho}-(-1)^lS_l\,e^{i\kappa\rho}\right].
\end{equation}
Phase shifts are thus defined modulo $\pi$, and numerical values are quoted in radians between $-\pi/2$ and $\pi/2$. The partial cross sections and the transport cross section, in which each scattering angle $\theta$ has the weight $1-\cos\theta$, are given by the partial-wave formulas
\begin{equation}\label{eq:sigma}
\sigma_l=\frac{4\pi}{k^2}(2l+1)\sin^2\delta_l,\qquad
\sigma_{\rm tr}=\frac{4\pi}{k^2}\sum_{l=0}^{\infty}(l+1)\sin^2(\delta_l-\delta_{l+1}).
\end{equation}
The sum of the first $L$ terms of $\sigma_{\rm tr}$, which needs $\delta_0,\dots,\delta_L$, is called $\sigma_{\rm tr}^{(L)}$. The symbols $J_\nu$ and $Y_\nu$ denote Bessel functions, and $j_l$ and $y_l$ spherical Bessel functions, with $y_0(z)=-\cos z/z$. A tilde marks a result of the wrong attempt.

\subsection*{The wrong attempt}

\textbf{Step 1.} Put $x=x_0e^{-\rho/2}$, so that the origin lies at $x=x_0$ and infinity at $x=0$. Then $d/d\rho=-(x/2)\,d/dx$, $ge^{-\rho}=x^2/4$ and $\rho=2\ln(x_0/x)$. Multiplying Eq.~\eqref{eq:radial} by 4 gives
\begin{equation}\label{eq:x}
x^2\frac{d^2u_l}{dx^2}+x\frac{du_l}{dx}+\left[x^2-\nu^2-\frac{l(l+1)}{\ln^2(x_0/x)}\right]u_l=0,\qquad \nu=2i\kappa .
\end{equation}

\textbf{Step 2.} The attempt now argues as follows: ``The S-matrix is read off at $x\to0$. The last term in the bracket vanishes there, and the phase $l\pi/2$ in Eq.~\eqref{eq:asym} already accounts for the angular momentum. The term can therefore be dropped.'' For every $l$ this leaves Bessel's equation,
\begin{equation}\label{eq:bessel}
x^2\frac{d^2\tilde u}{dx^2}+x\frac{d\tilde u}{dx}+(x^2-\nu^2)\,\tilde u=0 .
\end{equation}

\textbf{Step 3.} For $\kappa>0$ the order $\nu$ is not an integer, so $J_\nu$ and $J_{-\nu}$ are independent. The combination that vanishes at the origin is
\begin{equation}\label{eq:u}
\tilde u=J_{-\nu}(x_0)\,J_\nu(x)-J_\nu(x_0)\,J_{-\nu}(x).
\end{equation}

\textbf{Step 4.} As $x\to0$, $J_{\pm\nu}(x)$ approaches $(x/2)^{\pm\nu}/\Gamma(1\pm\nu)$, and $(x/2)^{\pm\nu}=(x_0/2)^{\pm\nu}e^{\mp i\kappa\rho}$. Define
\begin{equation}\label{eq:F}
F(\nu)=\Gamma(1+\nu)\left(\frac{x_0}{2}\right)^{-\nu}J_\nu(x_0)
=\sum_{n=0}^{\infty}\frac{(-g)^n\,\Gamma(1+\nu)}{n!\,\Gamma(1+\nu+n)},
\end{equation}
where the sum is the power series of $J_\nu$. At large $\rho$,
\begin{equation}\label{eq:far}
\tilde u\to\frac{F(-\nu)\,e^{-i\kappa\rho}-F(\nu)\,e^{i\kappa\rho}}{\Gamma(1+\nu)\,\Gamma(1-\nu)} .
\end{equation}
For real $\kappa$, $F(-\nu)$ is the complex conjugate of $F(\nu)$. With $\eta=\arg F(\nu)$, comparison with Eq.~\eqref{eq:asym} gives
\begin{equation}\label{eq:wrong}
\tilde S_l=(-1)^l\,\frac{F(\nu)}{F(-\nu)},\qquad
\tilde\delta_l=\eta+\frac{l\pi}{2}\pmod{\pi}
\qquad\textbf{(wrong for $l>0$).}
\end{equation}

\subsection*{The symptom}

Equation~\eqref{eq:wrong} has $|\tilde S_l|=1$, so a check of unitarity does not expose it. Switching off the well does. At $g=0$ the regular solution of Eq.~\eqref{eq:radial} is $\kappa\rho\,j_l(\kappa\rho)$, which tends to $\sin(\kappa\rho-l\pi/2)$, so $S_l=1$ for every $l$. The series in Eq.~\eqref{eq:F} gives $F=1$ at $g=0$, and hence
\begin{equation}
\tilde S_l\big|_{g=0}=(-1)^l,\qquad \tilde\sigma_1\big|_{g=0}=\frac{12\pi}{k^2}.
\end{equation}
According to the attempt, empty space scatters the p wave with the largest cross section that Eq.~\eqref{eq:sigma} allows.

The same fault shows at finite depth. Neighbouring phase shifts in Eq.~\eqref{eq:wrong} differ by $\pi/2$, so every squared sine in the transport sum equals 1:
\begin{equation}\label{eq:wrongtr}
\tilde\sigma_{\rm tr}^{(L)}=\frac{4\pi}{k^2}\sum_{l=0}^{L-1}(l+1)=\frac{2\pi L(L+1)}{k^2}.
\end{equation}
This contains neither the depth nor the range of the well, and it diverges as $L\to\infty$.

\subsection*{The faulty line}

The error is the passage from Eq.~\eqref{eq:x} to Eq.~\eqref{eq:bessel} in Step 2. The decay of the centrifugal term at large $\rho$ justifies writing the solution there as a sum of an incoming and an outgoing wave. But $S_l$ is fixed by the \emph{ratio} of their amplitudes, and that ratio is set by the boundary condition at $x=x_0$. At that point $\ln(x_0/x)$ vanishes and the dropped term diverges.

The behaviour of $\tilde u$ at the origin confirms this. The Wronskian of the Bessel functions,
\begin{equation}
J_{-\nu}\frac{dJ_\nu}{dx}-J_\nu\frac{dJ_{-\nu}}{dx}=\frac{2\sin\pi\nu}{\pi x},
\end{equation}
gives $\tilde u'(0)=-(i/\pi)\sinh2\pi\kappa\neq0$. Thus $\tilde u$ starts as $\rho$, whereas the regular solution starts as $\rho^{l+1}$. Inserted into the left side of Eq.~\eqref{eq:radial}, $\tilde u$ leaves the remainder $-l(l+1)\tilde u/\rho^2$, which diverges as $1/\rho$ for $l>0$.

The dropped term can also be compared with the well, which was kept. Since $e^\rho/\rho^2$ has the minimum value $e^2/4$,
\begin{equation}\label{eq:ratio}
\frac{l(l+1)/\rho^2}{g\,e^{-\rho}}\;\ge\;\frac{e^2\,l(l+1)}{4g}.
\end{equation}
For $g<e^2/2$ the dropped term therefore exceeds the well at every radius and for every $l\ge1$.

Adjusting $\nu$ and $x_0$ in the Bessel solution cannot restore the term. Such an adjustment adds a function $A+Be^{-\rho}$, with constants $A$ and $B$, to the bracket in Eq.~\eqref{eq:radial}. That function is bounded at the origin, and $l(l+1)/\rho^2$ is not.

\subsection*{The mended derivation}

\subsubsection*{The s wave}

For $l=0$ the centrifugal term is identically zero, so Step 2 drops nothing and Steps 3 and 4 stand. Hence $\delta_0=\eta$ and $S_0=F(\nu)/F(-\nu)$. With $(x_0/2)^2=a^2U_0$ this reads
\begin{equation}\label{eq:S0}
\boxed{\,S_0=(a^2U_0)^{-2ika}\,
\frac{\Gamma(1+2ika)\,J_{2ika}(x_0)}{\Gamma(1-2ika)\,J_{-2ika}(x_0)}\,}
\end{equation}
for any depth and any $k>0$. The denominator cannot vanish: if $J_{-\nu}(x_0)$ were zero, its conjugate $J_\nu(x_0)$ would be zero too, contradicting the nonzero Wronskian.

The scattering length is defined by $a_s=-\lim_{k\to0}(\tan\delta_0)/k$. To find it, expand Eq.~\eqref{eq:F} about $\nu=0$, using $\partial J_\nu/\partial\nu=(\pi/2)Y_0$ at $\nu=0$ and $\Gamma(1+\nu)=1-\gamma\nu+O(\nu^2)$, where $\gamma$ is Euler's constant. Provided $J_0(x_0)\ne0$,
\begin{equation}
F(\nu)=J_0(x_0)\left\{1+\nu\left[\frac{\pi}{2}\frac{Y_0(x_0)}{J_0(x_0)}-\gamma-\ln\frac{x_0}{2}\right]+O(\nu^2)\right\}.
\end{equation}
Since $\nu=2ika$, $\tan\delta_0$ equals $2ka$ times the square bracket to first order in $k$, and
\begin{equation}\label{eq:as}
\boxed{\,a_s=2a\left[\gamma+\ln\frac{x_0}{2}\right]-\pi a\,\frac{Y_0(x_0)}{J_0(x_0)}\,}.
\end{equation}

\subsubsection*{Higher waves in a weak well}

For $l>0$ the centrifugal term has to stay in the equation. Let $f_l=\kappa\rho\,j_l(\kappa\rho)$ be the free regular solution, and normalise $u_l$ so that it tends to $\sin(\kappa\rho-l\pi/2+\delta_l)$. Both functions obey equations with the same centrifugal term, which therefore cancels in
\begin{equation}
(f_l'u_l-f_lu_l')'=g\,e^{-\rho}f_lu_l .
\end{equation}
The expression in parentheses vanishes at the origin and tends to $\kappa\sin\delta_l$ at infinity. Integration gives
\begin{equation}
\sin\delta_l=\frac{g}{\kappa}\int_0^\infty e^{-\rho}f_l\,u_l\,d\rho .
\end{equation}
To first order in $g$ we may replace $u_l$ by $f_l$ in the integral:
\begin{equation}\label{eq:born}
\delta_l^{(1)}=g\kappa\int_0^\infty\rho^2e^{-\rho}j_l^2(\kappa\rho)\,d\rho .
\end{equation}
Inserting $j_0(z)=\sin z/z$ and $j_1(z)=\sin z/z^2-\cos z/z$ and integrating yields
\begin{equation}\label{eq:born01}
\delta_0^{(1)}=\frac{2g\kappa}{1+4\kappa^2},\qquad
\delta_1^{(1)}=\frac{g}{4\kappa^3}\left[\frac{4\kappa^2(1+2\kappa^2)}{1+4\kappa^2}-\ln(1+4\kappa^2)\right].
\end{equation}
The first of these agrees with the phase of $F=1-g/(1+\nu)+O(g^2)$. For small $\kappa$, the leading term $j_l(z)\to z^l/(2l+1)!!$ in Eq.~\eqref{eq:born} gives
\begin{equation}\label{eq:threshold}
\delta_l^{(1)}\to\frac{(2l+2)!}{[(2l+1)!!]^2}\;g\,\kappa^{2l+1}.
\end{equation}
The phase shifts now vanish with the well, and each further unit of $l$ brings two more powers of $\kappa$. Equation~\eqref{eq:wrong} assigns to all even waves the s-wave phase, which is $2g\kappa$ in this limit. It thus fails for even $l\ge2$ as well as for odd $l$.

\subsubsection*{Higher waves at finite depth}

To go beyond first order, build the correct behaviour at the origin into the solution by writing $u_l=\rho^{l+1}w$. Equation~\eqref{eq:radial} becomes
\begin{equation}\label{eq:w}
w''+\frac{2(l+1)}{\rho}\,w'+\left(\kappa^2+ge^{-\rho}\right)w=0,\qquad w(0)=1,
\end{equation}
with $w$ regular at $\rho=0$. Cut the well off at $\rho=R$. Beyond that radius, $w$ is proportional to $\rho^{-l}[j_l(\kappa\rho)\cos\delta_l-y_l(\kappa\rho)\sin\delta_l]$. The identity $d(z^{-l}j_l)/dz=-z^{-l}j_{l+1}$ holds for $y_l$ too, so continuity of $w'/w$ gives
\begin{equation}\label{eq:match}
\tan\delta_l=\frac{\kappa\,j_{l+1}(\kappa R)\,w(R)+j_l(\kappa R)\,w'(R)}{\kappa\,y_{l+1}(\kappa R)\,w(R)+y_l(\kappa R)\,w'(R)} .
\end{equation}
Inside the cutoff, expand $w$ in Chebyshev polynomials $T_n$ in a form that satisfies $w(0)=1$:
\begin{equation}\label{eq:cheb}
w=1+\sum_{n=1}^{N}c_n\left[T_n\!\left(\frac{2\rho}{R}-1\right)-(-1)^n\right].
\end{equation}
Imposing Eq.~\eqref{eq:w} at the $N$ points $\rho_p=(R/2)\{1+\cos[\pi(p+1/2)/N]\}$, $p=0,\dots,N-1$, gives $N$ linear equations for the $c_n$. Their solution supplies $w(R)$ and $w'(R)$ for Eq.~\eqref{eq:match}.

\subsection*{Size of the error for a graded fluctuation in SiGe}

We model a Ge-rich region in SiGe as a spherical excess $\Delta\xi\,e^{-r/a}$ of the Ge fraction above that of the uniform alloy. The carrier moves in a single isotropic parabolic band, and its potential energy falls linearly with the excess, by $D$ per unit Ge fraction, so that $V_0=D\,\Delta\xi$. The assumed parameters are an effective mass $m=0.3\,m_e$, with $m_e$ the electron mass, $D=0.8$~eV, $\Delta\xi=0.05$ and $a=1.5$~nm. All results below belong to this model and are not data on the real alloy.

The well has $V_0=40$~meV, $g=0.709$ and $x_0=1.68$, and Eq.~\eqref{eq:as} gives $a_s=-3.96$~nm. By Eq.~\eqref{eq:ratio}, the term dropped from the p-wave equation is nowhere smaller than the well; the smallest ratio of the two is $5.21$. We take a carrier energy $E=10$~meV, for which $\kappa=0.421$.

The phase shifts for $l>0$ are computed from Eqs.~\eqref{eq:w}--\eqref{eq:cheb} with $R=20$ and $N=28$. For $l=0$ this procedure gives $\delta_0=0.41713$, against $0.41713$ from Eq.~\eqref{eq:S0}. For $l=3$ it gives $0.001509$, against $0.001509$ with $R=24$ and $N=32$. For $l=1$ it gives $0.0677$, where the first-order formula~\eqref{eq:born01} gives $0.0618$.

\begin{center}
\begin{tabular}{cccccc}
\hline
$l$ & $\delta_l$ & $\tilde\delta_l$ & $\sigma_l$ (nm$^2$) & $\tilde\sigma_l$ (nm$^2$) & $\tilde\sigma_l/\sigma_l$\\
\hline
0 & $0.417$ & $0.417$ & $26.2$ & $26.2$ & 1\\
1 & $0.0677$ & $-1.15$ & $2.19$ & $400$ & $183$\\
2 & $0.0101$ & $0.417$ & $0.0817$ & $131$ & $1600$\\
3 & $0.00151$ & $-1.15$ & $0.00254$ & $934$ & $3.67 \times 10^{5}$\\
\hline
\end{tabular}
\end{center}

The correct partial cross sections decrease from row to row, while the factor by which the attempt overestimates them increases. The attempt makes the p wave scatter more strongly than the s wave, which reverses the true order.

With these four phase shifts the transport sum is $\sigma_{\rm tr}^{(3)}=19.8$~nm$^2$, of which the third term supplies $0.18$ percent. Keeping the s wave and setting all higher phase shifts to zero would give $\sigma_0=26.2$~nm$^2$, which is $32$ percent higher. The attempt, cut off at the same three terms, gives $\tilde\sigma_{\rm tr}^{(3)}=24\pi/k^2=958$~nm$^2$ by Eq.~\eqref{eq:wrongtr}.

For fluctuations of number density $n_f$ that scatter independently, the momentum relaxation time $\tau$ at this energy obeys $1/\tau=n_f(\hbar k/m)\,\sigma_{\rm tr}$. With an assumed $n_f=10^{17}$~cm$^{-3}$, the three-term sums give $\tau=4.66$~ps for the mended calculation and $0.0964$~ps for the attempt. Extending the s-wave solution to $l>0$ thus overestimates the relaxation rate of the model by a factor of $48.4$ at this cutoff.